# Delta Well on One Grid Site: Exact Energy and Discretisation Error: a program that tests the result

```python
"""
Attractive delta potential on one site of a uniform grid (atomic units).

Grid equation, three-point stencil, spacing h, strength g > 0:
  -(psi[n+1] - 2 psi[n] + psi[n-1])/(2 h^2) - (g/h) delta(n,0) psi[n] = E psi[n]
Result under test: exactly one bound state, psi[n] ~ exp(-kappa h |n|), with
  sinh(kappa h) = g h,   E = (1 - sqrt(1 + g^2 h^2))/h^2  >  -g^2/2.
Also tested: the h^2 error law, the kinetic and potential parts, and the
variational reason for the sign of the error (straight-line interpolation).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def energy_formula(g, h):
    return (1.0 - np.sqrt(1.0 + (g * h) ** 2)) / h**2


def continuum_energy(g):
    """Root of 1 = g * integral dk/(2 pi) / (k^2/2 + |E|), by quadrature."""
    def condition(binding):
        half = quad(lambda k: 1.0 / (0.5 * k * k + binding), 0.0, np.inf,
                    epsabs=1e-12, epsrel=1e-12)[0]
        return g * half / np.pi - 1.0
    return -brentq(condition, 0.05 * g**2, 5.0 * g**2, xtol=1e-13)


def diagonalise(g, h):
    """Long finite grid with zero walls; the walls act only through the tail."""
    m = int(np.ceil(40.0 / (g * h)))          # sites on each side of the delta
    diagonal = np.full(2 * m + 1, 1.0 / h**2)
    diagonal[m] -= g / h
    off_diagonal = np.full(2 * m, -0.5 / h**2)
    values, vectors = eigh_tridiagonal(diagonal, off_diagonal)
    psi = vectors[:, 0] / np.sqrt(h)          # h * sum(psi^2) = 1
    return values, psi * np.sign(psi[m]), m


def analyse(g, h):
    values, psi, m = diagonalise(g, h)
    padded = np.concatenate(([0.0], psi, [0.0]))
    stencil = (padded[2:] - 2.0 * psi + padded[:-2]) / h**2
    kinetic = -0.5 * h * np.sum(psi * stencil)
    potential = -g * psi[m] ** 2
    # Continuous function made of straight lines between the grid values
    left, right = padded[:-1], padded[1:]
    line_kinetic = 0.5 * h * np.sum(((right - left) / h) ** 2)
    middle = 0.5 * (left + right)             # Simpson is exact for parabolas
    line_norm = h / 6.0 * np.sum(left**2 + 4.0 * middle**2 + right**2)
    return {"values": values, "psi": psi, "m": m, "E": values[0],
            "T": kinetic, "V": potential, "line_T": line_kinetic,
            "line_norm": line_norm,
            "R": (line_kinetic + potential) / line_norm,
            "kappa": np.log(psi[m] / psi[m + 1]) / h}


# ---- tests over weak, moderate and very coarse grids ----
cases = [(1.0, 1.0), (1.0, 0.5), (1.0, 0.25), (1.0, 0.125), (0.7, 1.0), (2.0, 1.5)]
results = {}
for g, h in cases:
    r = analyse(g, h)
    results[(g, h)] = r
    root = np.sqrt(1.0 + (g * h) ** 2)
    e_cont = continuum_energy(g)
    assert abs(e_cont + 0.5 * g**2) < 1e-8
    assert abs(r["E"] - energy_formula(g, h)) < 1e-10
    assert abs(np.sinh(r["kappa"] * h) - g * h) < 1e-9
    # One state below the band, none above it
    assert np.sum(r["values"] < 0.0) == 1
    assert r["values"][-1] < 2.0 / h**2
    # Pure exponential on both sides of the delta
    n = np.arange(11)
    decay = np.exp(-np.arcsinh(g * h) * n)
    m, psi = r["m"], r["psi"]
    assert np.allclose(psi[m + n] / psi[m], decay, atol=1e-9)
    assert np.allclose(psi[m - n] / psi[m], decay, atol=1e-9)
    assert abs(psi[m + 1] / psi[m] - (root - g * h)) < 1e-9
    # Energy parts
    assert abs(psi[m] ** 2 - g / root) < 1e-9
    assert abs(r["V"] + g**2 / root) < 1e-9
    assert abs(r["T"] - (energy_formula(g, h) + g**2 / root)) < 1e-9
    assert r["T"] < 0.5 * g**2 and r["V"] > -g**2
    # Variational ordering and its closed form
    assert abs(r["line_T"] - r["T"]) < 1e-9
    assert abs(r["line_norm"] - (2.0 / 3.0 + 1.0 / (3.0 * root))) < 1e-9
    assert e_cont < r["R"] < r["E"]

# ---- error law from diagonalised energies; remainder is of order g^8 h^4 ----
for g, h in [(1.0, 0.2), (1.0, 0.1), (1.5, 0.1)]:
    scaled = (diagonalise(g, h)[0][0] + 0.5 * g**2) / h**2
    assert abs(scaled - (g**4 / 8 - g**6 * h**2 / 16)) < 0.05 * g**8 * h**4

# ---- worked example ----
g, h = 1.0, 0.5
r = results[(g, h)]
m, psi = r["m"], r["psi"]
e_cont = continuum_energy(g)
print("WORKED EXAMPLE")
print(f"strength g                       = {g:.3f} hartree bohr")
print(f"spacing h                        = {h:.3f} bohr")
print(f"g h (dimensionless)              = {g*h:.3f}")
print(f"site potential -g/h              = {-g/h:.3f} hartree")
print(f"sqrt(1 + g^2 h^2)                = {np.sqrt(1+(g*h)**2):.6f}")
print(f"kappa h (dimensionless)          = {r['kappa']*h:.6f}")
print(f"kappa on the grid                = {r['kappa']:.6f} 1/bohr")
print(f"kappa in the continuum           = {np.sqrt(-2*e_cont):.6f} 1/bohr")
print(f"ratio psi_1/psi_0                = {psi[m+1]/psi[m]:.6f}")
print(f"psi_0^2 (normalised)             = {psi[m]**2:.6f} 1/bohr")
print(f"E grid, formula                  = {energy_formula(g,h):.6f} hartree")
print(f"E grid, diagonalisation          = {r['E']:.6f} hartree")
print(f"E continuum, quadrature          = {e_cont:.6f} hartree")
print(f"error E grid - E continuum       = {r['E']-e_cont:.6f} hartree")
print(f"leading error g^4 h^2/8          = {g**4*h**2/8:.6f} hartree")
print(f"two-term error                   = {g**4*h**2/8-g**6*h**4/16:.6f} hartree")
print(f"E grid                           = {r['E']*HARTREE_EV:.4f} eV")
print(f"E continuum                      = {e_cont*HARTREE_EV:.4f} eV")
print(f"error                            = {(r['E']-e_cont)*HARTREE_EV:.4f} eV")
print(f"kinetic energy on the grid       = {r['T']:.6f} hartree")
print(f"potential energy on the grid     = {r['V']:.6f} hartree")
print(f"kinetic minus continuum g^2/2    = {r['T']-g**2/2:.6f} hartree")
print(f"potential minus continuum -g^2   = {r['V']+g**2:.6f} hartree")
print(f"norm of straight-line function   = {r['line_norm']:.6f}")
print(f"its Rayleigh quotient R          = {r['R']:.6f} hartree")
print(f"band top 2/h^2                   = {2/h**2:.3f} hartree")
print(f"eigenvalues below zero           = {np.sum(r['values'] < 0)}")
print("CONVERGENCE, g = 1 hartree bohr (h in bohr, energies in hartree,")
print("error/h^2 in hartree/bohr^2)")
print("    h    E diagonalised    E formula      error   error/h^2")
for h in (1.0, 0.5, 0.25, 0.125):
    e = results[(1.0, h)]["E"]
    err = e - e_cont
    print(f"{h:6.3f}  {e:13.6f}  {energy_formula(1.0,h):12.6f}"
          f"  {err:9.6f}  {err/h**2:9.6f}")
print(f"limit of error/h^2, g^4/8        = {1.0**4/8:.6f} hartree/bohr^2")
g, h = 2.0, 1.5
r = results[(g, h)]
print(f"COARSE GRID: g = {g:.1f} hartree bohr, h = {h:.1f} bohr, g h = {g*h:.1f}")
print(f"E diagonalised                   = {r['E']:.6f} hartree")
print(f"E formula                        = {energy_formula(g,h):.6f} hartree")
print(f"E continuum                      = {continuum_energy(g):.6f} hartree")
print("ALL CHECKS PASSED")
```

Running it gives:

```
WORKED EXAMPLE
strength g                       = 1.000 hartree bohr
spacing h                        = 0.500 bohr
g h (dimensionless)              = 0.500
site potential -g/h              = -2.000 hartree
sqrt(1 + g^2 h^2)                = 1.118034
kappa h (dimensionless)          = 0.481212
kappa on the grid                = 0.962424 1/bohr
kappa in the continuum           = 1.000000 1/bohr
ratio psi_1/psi_0                = 0.618034
psi_0^2 (normalised)             = 0.894427 1/bohr
E grid, formula                  = -0.472136 hartree
E grid, diagonalisation          = -0.472136 hartree
E continuum, quadrature          = -0.500000 hartree
error E grid - E continuum       = 0.027864 hartree
leading error g^4 h^2/8          = 0.031250 hartree
two-term error                   = 0.027344 hartree
E grid                           = -12.8475 eV
E continuum                      = -13.6057 eV
error                            = 0.7582 eV
kinetic energy on the grid       = 0.422291 hartree
potential energy on the grid     = -0.894427 hartree
kinetic minus continuum g^2/2    = -0.077709 hartree
potential minus continuum -g^2   = 0.105573 hartree
norm of straight-line function   = 0.964809
its Rayleigh quotient R          = -0.489357 hartree
band top 2/h^2                   = 8.000 hartree
eigenvalues below zero           = 1
CONVERGENCE, g = 1 hartree bohr (h in bohr, energies in hartree,
error/h^2 in hartree/bohr^2)
    h    E diagonalised    E formula      error   error/h^2
 1.000      -0.414214     -0.414214   0.085786   0.085786
 0.500      -0.472136     -0.472136   0.027864   0.111456
 0.250      -0.492423     -0.492423   0.007577   0.121240
 0.125      -0.498062     -0.498062   0.001938   0.124033
limit of error/h^2, g^4/8        = 0.125000 hartree/bohr^2
COARSE GRID: g = 2.0 hartree bohr, h = 1.5 bohr, g h = 3.0
E diagonalised                   = -0.961012 hartree
E formula                        = -0.961012 hartree
E continuum                      = -2.000000 hartree
ALL CHECKS PASSED
```
